# Extrapolating charged-defect ionisation energies from supercells of a two-dimensional layer: a program that tests the result

```python
# Result under test: the ionisation energy of a charged defect in a layer,
# computed in a square periodic cell (side L, height h, uniform background),
#     I(L,h) = I0 + a/L + b*h/L^2,   b = e^2/(24 eps0),
# holds for h > L and L >> r0. I0 is the isolated value. If a is unknown,
# data at a single L cannot determine I0. Lengths are in nm, energies in eV.
# r0: in-plane screening length of the layer; s: Gaussian width of the charge.
import numpy as np
import mpmath as mp
from scipy.constants import e, epsilon_0, k as k_boltzmann
from scipy.integrate import quad
from scipy.special import erfc

COUPLING = e / epsilon_0 * 1e9            # e^2/eps0 in eV nm
pi = np.pi


def lattice(n_side, n_height, step_side, step_height):
    """Lengths of all nonzero vectors of a tetragonal lattice."""
    i = np.arange(-n_side, n_side + 1)
    j = np.arange(-n_height, n_height + 1)
    x, y, z = np.meshgrid(i, i, j, indexing="ij")
    keep = (x != 0) | (y != 0) | (z != 0)
    r2 = step_side**2 * (x**2 + y**2) + step_height**2 * z**2
    return np.sqrt(r2[keep])


def ewald_energy(L, h, split=1.0):
    """Point charge e with background, zero mean potential, no self-energy."""
    eta = split * np.sqrt(pi) / L
    volume = L * L * h
    R = lattice(int(np.ceil(6.5 / (eta * L))),
                int(np.ceil(6.5 / (eta * h))), L, h)
    g_max = 13 * eta
    G = lattice(int(np.ceil(g_max * L / (2 * pi))),
                int(np.ceil(g_max * h / (2 * pi))), 2 * pi / L, 2 * pi / h)
    total = np.sum(erfc(eta * R) / R)
    total += 4 * pi / volume * np.sum(np.exp(-G**2 / (4 * eta**2)) / G**2)
    total -= 2 * eta / np.sqrt(pi) + pi / (volume * eta**2)
    return COUPLING / (8 * pi) * total


def gaussian_energy(L, h, s):
    """Same for a 3D Gaussian charge, by a plain plane-wave sum."""
    g_max = 6.5 / s
    G = lattice(int(np.ceil(g_max * L / (2 * pi))),
                int(np.ceil(g_max * h / (2 * pi))), 2 * pi / L, 2 * pi / h)
    periodic = COUPLING / (2 * L * L * h) * np.sum(np.exp(-(G * s)**2) / G**2)
    return periodic - COUPLING / (8 * pi**1.5 * s)


def screened_kernel(G, h, r0):
    """eps0 times sheet potential per unit sheet-charge wave."""
    coth = 1 / np.tanh(G * h / 2)
    return coth / (2 * G * (1 + r0 * G * coth))


def screened_energy(L, h, r0, s):
    """Cell energy minus isolated energy for a charge in a polarisable sheet."""
    n_max = int(np.ceil(6.5 / s * L / (2 * pi)))
    n1 = np.arange(1, n_max + 1)[:, None]
    n2 = np.arange(0, n_max + 1)[None, :]
    G = 2 * pi / L * np.sqrt(n1**2 + n2**2)
    waves = 4 * np.sum(np.exp(-(G * s)**2) * screened_kernel(G, h, r0))
    cell = COUPLING / (2 * L * L) * (h / 12 + waves)
    integral = quad(lambda g: np.exp(-(g * s)**2) / (1 + r0 * g),
                    0, 8 / s, epsabs=1e-12, epsrel=1e-12, limit=300)[0]
    return cell - COUPLING / (8 * pi) * integral


def design(L, h, area_term=False):
    columns = [np.ones_like(L), 1 / L, h / L**2]
    if area_term:
        columns.append(1 / L**2)
    return np.column_stack(columns)


def fit(X, y):
    return np.linalg.lstsq(X, y, rcond=None)[0]


def isolated_value_is_determined(X):
    target = np.zeros((1, X.shape[1]))
    target[0, 0] = 1
    rank = np.linalg.matrix_rank
    return rank(np.vstack([X, target])) == rank(X)


# Analytic coefficients of the law
half = mp.mpf(1) / 2
beta_half = (mp.zeta(half, mp.mpf(1) / 4) - mp.zeta(half, mp.mpf(3) / 4)) / 2
madelung = float(4 * mp.zeta(half) * beta_half)
a_bare = COUPLING * madelung / (8 * pi)
b_height = COUPLING / 24

# Ewald sum: independence of splitting, then comparison with the law
assert abs(ewald_energy(3., 7., 1.0) - ewald_energy(3., 7., 1.4)) < 1e-9
for L, h in [(3., 7.), (2.5, 15.), (5., 12.)]:
    assert abs(ewald_energy(L, h) - a_bare / L - b_height * h / L**2) < 1e-5

# Leading error when the height is not large
L, h = 4., 6.
height_error = ewald_energy(L, h) - a_bare / L - b_height * h / L**2
predicted = COUPLING / (pi * L) * np.exp(-2 * pi * h / L)
assert abs(height_error / predicted - 1) < 0.03
error_cube = ewald_energy(5., 5.) - a_bare / 5 - b_height / 5

# Effect of a finite charge size
s = 0.2
size_shift = gaussian_energy(2.5, 8., s) - ewald_energy(2.5, 8.)
assert abs(size_shift - COUPLING * s**2 / (2 * 2.5**2 * 8)) < 1e-7

# Synthetic data from the Ewald sum, and the full fit
I0 = 1.0
sides = np.array([2.5, 3., 4., 5.])
heights = np.array([8., 10., 12., 15.])
L_all = np.repeat(sides, len(heights))
h_all = np.tile(heights, len(sides))
bare = I0 + np.array([ewald_energy(L, h) for L, h in zip(L_all, h_all)])
X = design(L_all, h_all)
p = fit(X, bare)
assert isolated_value_is_determined(X)
assert abs(p[0] - I0) < 1e-3
assert abs(p[1] - a_bare) < 3e-3 and abs(p[2] - b_height) < 1e-3

# Noise: standard error from the normal matrix against random trials
noise = 0.005
std_error = noise * np.sqrt(np.linalg.inv(X.T @ X)[0, 0])
rng = np.random.default_rng(7)
trials = fit(X, bare[:, None] + noise * rng.standard_normal((len(bare), 4000)))
trial_std = np.std(trials[0], ddof=1)
assert abs(trial_std / std_error - 1) < 0.06

# One area at a time: intercept of the straight line in h
intercepts = []
for L in sides:
    slope, intercept = np.polyfit(heights, bare[L_all == L], 1)
    assert abs(slope * L**2 - b_height) < 1e-3
    assert abs(intercept - I0 - a_bare / L) < 1e-3
    intercepts.append(intercept)
L_fixed = 4.
chosen = L_all == L_fixed
X_fixed = X[chosen]
assert np.linalg.matrix_rank(X_fixed) == 2
assert not isolated_value_is_determined(X_fixed)
p_nm = fit(X_fixed, bare[chosen])
p_angstrom = fit(design(10 * L_all[chosen], 10 * h_all[chosen]), bare[chosen])
fixed_residual = np.max(np.abs(X_fixed @ p_nm - bare[chosen]))
assert fixed_residual < 1e-4
assert abs(p_nm[0] - p_angstrom[0]) > 0.005

# A twin parameter set: same energies at one area, different at another
twin = p + np.array([-0.5, 0.5 * L_fixed, 0])
twin_same = np.max(np.abs(X_fixed @ twin - bare[chosen]))
twin_other = np.mean((X @ twin - bare)[L_all == 2.5])
assert twin_same < 1e-3 and abs(twin_other) > 0.1

# Fixed aspect ratio: rank two, yet the isolated value is determined
h_aspect = 2 * sides
X_aspect = design(sides, h_aspect)
aspect_data = I0 + np.array([ewald_energy(L, h)
                             for L, h in zip(sides, h_aspect)])
assert np.linalg.matrix_rank(X_aspect) == 2
assert isolated_value_is_determined(X_aspect)
I0_aspect = fit(X_aspect, aspect_data)[0]
assert abs(I0_aspect - I0) < 1e-3

# Screened kernel against a finite-difference Poisson solution in z
r0 = 4.0
G_test, h_test, n = 2 * pi / 5, 8., 1000
dz = h_test / n
unit = np.eye(n)
laplace = (np.roll(unit, 1, 0) + np.roll(unit, -1, 0) - 2 * unit) / dz**2
matrix = G_test**2 * unit - laplace
matrix[0, 0] += 2 * r0 * G_test**2 / dz
source = np.zeros(n)
source[0] = 1 / dz
phi0 = np.linalg.solve(matrix, source)[0]
assert abs(phi0 / screened_kernel(G_test, h_test, r0) - 1) < 1e-4

# Coefficient of the extra 1/area term, from large cells
area_coefficient = COUPLING * r0 / 4


def area_remainder(L):
    h = 3 * L
    rest = screened_energy(L, h, r0, s) - a_bare / L - b_height * h / L**2
    return rest * L**2


area_numeric = 2 * area_remainder(200.) - area_remainder(100.)
assert abs(area_numeric / area_coefficient - 1) < 0.01

# Screened data: bias of the fits at three cell scales
results = []
for scale in (1, 10, 40):
    Ls, hs = scale * L_all, scale * h_all
    data = I0 + np.array([screened_energy(L, h, r0, s)
                          for L, h in zip(Ls, hs)])
    X3, X4 = design(Ls, hs), design(Ls, hs, area_term=True)
    p3, p4 = fit(X3, data), fit(X4, data)
    residual = np.max(np.abs(X3 @ p3 - data))
    results.append((scale, p3, p4, residual, data))
bias3 = [abs(r[1][0] - I0) for r in results]
bias4 = [abs(r[2][0] - I0) for r in results]
assert bias3[0] > bias3[1] > bias3[2] and bias3[2] < 0.003
assert all(four < three for four, three in zip(bias4, bias3))
assert abs(results[0][1][2] - b_height) < 2e-3
screened = results[0][4]
screened_line = np.polyfit(heights, screened[chosen], 1)[1]
kT = k_boltzmann * 300 / e

print(f"e^2/eps0 = {COUPLING:.4f} eV nm")
print(f"square-lattice constant M = {madelung:.6f}")
print(f"analytic a = {a_bare:.4f} eV nm, b = {b_height:.4f} eV nm")
print(f"chosen isolated value I0 = {I0:.3f} eV")
print("heights h (nm):", *[f"{h:.0f}" for h in heights])
print("Unscreened (Ewald) data, I in eV, one row per L:")
for L in sides:
    print(f" L={L:.1f} nm:", *[f"{v:.4f}" for v in bare[L_all == L]])
print(f"full fit: I0 = {p[0]:.5f} eV")
print(f"full fit: a = {p[1]:.4f} eV nm, b = {p[2]:.4f} eV nm")
print(f"noise {1e3*noise:.0f} meV: std error of I0 {1e3*std_error:.2f} meV")
print(f" same from 4000 random trials {1e3*trial_std:.2f} meV")
print("Intercept in h at one area (unscreened):")
for L, c in zip(sides, intercepts):
    print(f" L={L:.1f} nm: {c:.4f} eV, error {c-I0:.4f} eV")
print(f"rank at L=4 nm only: {np.linalg.matrix_rank(X_fixed)} of 3")
print(f"solver 'I0' at L=4 nm, lengths in nm: {p_nm[0]:.4f} eV")
print(f"solver 'I0' at L=4 nm, in angstrom: {p_angstrom[0]:.4f} eV")
print(f" largest residual of that fit {1e3*fixed_residual:.4f} meV")
print(f"twin set: I0 = {twin[0]:.3f} eV, a = {twin[1]:.4f} eV nm")
print(f" largest misfit at L=4 nm {1e3*twin_same:.3f} meV")
print(f" mean misfit at L=2.5 nm {twin_other:.4f} eV")
print(f"series h=2L: rank {np.linalg.matrix_rank(X_aspect)}, "
      f"I0 = {I0_aspect:.5f} eV")
print(f"Screened layer: r0 = {r0:.1f} nm, s = {s:.1f} nm; I in eV:")
for L in sides:
    print(f" L={L:.1f} nm:", *[f"{v:.4f}" for v in screened[L_all == L]])
print(f"one-area intercept, L=4 nm: {screened_line:.4f} eV")
for scale, p3, p4, residual, _ in results:
    print(f"cells x{scale}: L = {scale*sides[0]:.1f} to "
          f"{scale*sides[-1]:.0f} nm")
    print(f" 3-term I0 = {p3[0]:.4f} eV, bias {1e3*(p3[0]-I0):.2f} meV")
    print(f" a = {p3[1]:.4f}, b = {p3[2]:.4f} eV nm")
    print(f" largest residual {1e3*residual:.3f} meV")
    print(f" with 1/area term: bias {1e3*(p4[0]-I0):.3f} meV")
print(f"1/area coefficient: formula {area_coefficient:.3f}, "
      f"sums {area_numeric:.3f} eV nm^2")
print(f"kT at 300 K = {1e3*kT:.2f} meV")
print(f"Boltzmann factor of x1 3-term bias = {np.exp(bias3[0]/kT):.3g}")
print(f"height error at L=h=5 nm: {1e3*error_cube:.3f} meV")
print(f"charge-size shift, L=2.5 h=8 nm: {1e3*size_shift:.3f} meV")
print("OK")
```

It prints:

```
e^2/eps0 = 18.0951 eV nm
square-lattice constant M = -3.900265
analytic a = -2.8081 eV nm, b = 0.7540 eV nm
chosen isolated value I0 = 1.000 eV
heights h (nm): 8 10 12 15
Unscreened (Ewald) data, I in eV, one row per L:
 L=2.5 nm: 0.8418 1.0831 1.3244 1.6863
 L=3.0 nm: 0.7341 0.9017 1.0692 1.3206
 L=4.0 nm: 0.6750 0.7692 0.8634 1.0048
 L=5.0 nm: 0.6797 0.7400 0.8003 0.8908
full fit: I0 = 1.00002 eV
full fit: a = -2.8081 eV nm, b = 0.7540 eV nm
noise 5 meV: std error of I0 6.60 meV
 same from 4000 random trials 6.57 meV
Intercept in h at one area (unscreened):
 L=2.5 nm: -0.1232 eV, error -1.1232 eV
 L=3.0 nm: 0.0640 eV, error -0.9360 eV
 L=4.0 nm: 0.2980 eV, error -0.7020 eV
 L=5.0 nm: 0.4385 eV, error -0.5615 eV
rank at L=4 nm only: 2 of 3
solver 'I0' at L=4 nm, lengths in nm: 0.2804 eV
solver 'I0' at L=4 nm, in angstrom: 0.2978 eV
 largest residual of that fit 0.0019 meV
twin set: I0 = 0.500 eV, a = -0.8081 eV nm
 largest misfit at L=4 nm 0.007 meV
 mean misfit at L=2.5 nm 0.3000 eV
series h=2L: rank 2, I0 = 1.00000 eV
Screened layer: r0 = 4.0 nm, s = 0.2 nm; I in eV:
 L=2.5 nm: 1.6049 1.8462 2.0874 2.4493
 L=3.0 nm: 1.3365 1.5041 1.6716 1.9230
 L=4.0 nm: 1.0847 1.1790 1.2732 1.4146
 L=5.0 nm: 0.9801 1.0404 1.1007 1.1912
one-area intercept, L=4 nm: 0.7077 eV
cells x1: L = 2.5 to 5 nm
 3-term I0 = 0.8359 eV, bias -164.09 meV
 a = -0.5064, b = 0.7559 eV nm
 largest residual 4.076 meV
 with 1/area term: bias -100.697 meV
cells x10: L = 25.0 to 50 nm
 3-term I0 = 0.9897 eV, bias -10.26 meV
 a = -2.0004, b = 0.7566 eV nm
 largest residual 0.573 meV
 with 1/area term: bias -1.854 meV
cells x40: L = 100.0 to 200 nm
 3-term I0 = 0.9992 eV, bias -0.85 meV
 a = -2.5613, b = 0.7550 eV nm
 largest residual 0.056 meV
 with 1/area term: bias -0.037 meV
1/area coefficient: formula 18.095, sums 18.089 eV nm^2
kT at 300 K = 25.85 meV
Boltzmann factor of x1 3-term bias = 571
height error at L=h=5 nm: 2.271 meV
charge-size shift, L=2.5 h=8 nm: 7.238 meV
OK
```
